Abragam's trial function and the beat zeros of CaF2

**The problem**

After a short pulse, the fluorine-19 signal of a CaF2 crystal does not simply decay. It passes through zero and oscillates while it dies away; these are the Lowe–Norberg beats. Abragam's trial function for such a decay is

F(t) = exp(−a²t²/2) sin(bt)/(bt).

The static field points along a cube edge, the case labelled (100). Find the second and fourth moments of the resonance line, choose a and b so that F has both, and predict the times at which the signal vanishes. Then judge how far the prediction can be trusted.

The model is as follows. The fluorine nuclei have spin 1/2 and form a rigid simple cubic lattice whose spacing d is half the edge of the CaF2 cell. Calcium spins, motion, shift anisotropy and indirect couplings are left out. The temperature is high, the pulse ideal and the detection on resonance. The field is so strong that only the part of the dipolar coupling that commutes with the total I_z acts.

The natural angular frequency is

ω_d = (μ0/4π) γ²ħ/d³.

Below, lengths are in d, angular frequencies in ω_d and times in 1/ω_d. Two spins joined by a vector of length r and direction n have the coupling [I_j·I_k − 3(I_j·n)(I_k·n)]/r³. Its secular part follows by averaging n over rotations about the field. If θ is the angle between n and the field, the averages of n_x² and n_y² are sin²θ/2, that of n_z² is cos²θ, and the mixed products vanish. The bracket becomes

I_j·I_k (1 − (3/2)sin²θ) + I_jz I_kz ((3/2)sin²θ − 3cos²θ)
= ½(1 − 3cos²θ)(3I_jz I_kz − I_j·I_k).

The Hamiltonian, as an angular frequency, is therefore

H = Σ_{j<k} b_jk (3I_jz I_kz − I_j·I_k), b_jk = (1 − 3cos²θ_jk)/(2r_jk³).

The couplings b_jk carry two indices; b without indices is the parameter of F.

**A first estimate by scaling**

The model contains one rate, ω_d, so every beat time is a pure number times 1/ω_d. It must scale as d³/γ². The number can be estimated from the nearest neighbours.

For an isolated pair with coupling b_jk, the triplet states with both spins up or both down have energy b_jk(3/4 − 1/4) = b_jk/2. The triplet state with one spin up and one down has energy b_jk(−3/4 − 1/4) = −b_jk. The allowed transitions lie at ±3b_jk/2. If several neighbours act with independent signs, the squares of their shifts add.

Two nearest neighbours lie along the field, with b_jk = −1, and four lie across it, with b_jk = 1/2. The mean square width is then about

(9/4)(2·1 + 4·1/4) = 6.75.

Now suppose that the line is flat between −b and b. Its mean square width is b²/3, which gives b ≈ √20.25 = 4.5. The transform of a flat line is sin(bt)/(bt), whose first zero is at

t ≈ π/4.5 = 0.70.

This estimate omits distant neighbours, the combined action of several couplings and the true shape of the line. The solution below supplies the first two; the shape remains an assumption.

**Exact solution: moments as traces**

At high temperature the normalized signal is

G(t) = Tr[I_x(t)I_x]/Tr I_x², I_x(t) = exp(iHt) I_x exp(−iHt),

where I_x is the total spin component. Expanding the exponentials gives

I_x(t) = I_x + it[H,I_x] − (t²/2)[H,[H,I_x]] + …

Under the trace a commutator can be moved with a change of sign, Tr([H,A]B) = −Tr(A[H,B]). Moving all n commutators of a term from one I_x to the other gives a factor (−1)ⁿ and returns the same trace, so odd terms vanish. Moving one commutator in the second-order term and two in the fourth-order term gives

G(t) = 1 − M2t²/2 + M4t⁴/24 − …,
M2 = −Tr([H,I_x]²)/Tr I_x²,
M4 = Tr([H,[H,I_x]]²)/Tr I_x².

In the eigenbasis of H, these are the averages of ω² and ω⁴ over the transition frequencies, weighted by line intensity.

**The second moment**

The scalar product I_j·I_k commutes with the total I_x. From [I_z,I_x] = iI_y,

[H,I_x] = 3i Σ_{j<k} b_jk (I_jy I_kz + I_jz I_ky).

Write x_j, y_j, z_j for the Pauli matrices of spin j, each twice the spin component. Then

[H,I_x] = (3i/4)K, K = Σ_{j<k} b_jk (y_j z_k + z_j y_k).

Different products of Pauli matrices are orthogonal under the trace, and each squares to one. For N equivalent spins, define S2 = Σ_k b_jk². Dividing traces by the number of states gives

Tr K² → 2Σ_{j<k} b_jk² = N S2, Tr I_x² → N/4.

Therefore

M2 = (9/16) N S2/(N/4) = (9/4)S2.

This confirms the addition of squares used in the estimate, now for all neighbours.

**The fourth moment**

In Pauli matrices H = ¼Σ_{j<k} b_jk h_jk, with h_jk = 2z_j z_k − x_j x_k − y_j y_k. Hence

[H,[H,I_x]] = (3i/16)E, E = [Σ_{j<k} b_jk h_jk, K].

Pairs without a common spin commute. Two cases remain.

First, let the same pair occur in both factors. The three parts of h_jk act on y_j z_k as follows:

2[z_j z_k, y_j z_k] = 2[z_j,y_j] = −4i x_j,
−[x_j x_k, y_j z_k] = 0,
−[y_j y_k, y_j z_k] = −[y_k,z_k] = −2i x_k.

The middle line vanishes because both orders of multiplication give z_j y_k. The partner term z_j y_k gives the same with j and k exchanged, so the sum is −6i(x_j + x_k). With the weight b_jk², summation over pairs gives −6i S2 Σ_j x_j.

Second, let the pairs share one spin k: the pair (j,k) from H and (k,l) from K, with weight b_jk b_kl. Then

[h_jk, y_k z_l + z_k y_l] = −4i z_j x_k z_l − 2i x_j z_k z_l + 2i x_j y_k y_l − 2i y_j x_k y_l.

The terms come, in order, from [z_k,y_k], [x_k,y_k], [x_k,z_k] and [y_k,z_k].

Collect all contributions to one product. For three spins p, q, r put u = b_pq, v = b_pr, w = b_qr. The product x_p z_q z_r arises from the first term with k = p, in two orders of q and r, and from the second with j = p, again in two orders. The product x_p y_q y_r arises likewise from the fourth and third terms. The coefficients are

x_p z_q z_r: −2i[4uv + w(u+v)],
x_p y_q y_r: 2i[w(u+v) − 2uv].

All coefficients are imaginary, so the square of E has a negative trace. The factor (3i/16)² is also negative, which makes M4 positive. Using orthogonality and dividing by N/4,

M4 = (9/64){36 S2² + 4Σ_{q<r} ([4uv + w(u+v)]² + [w(u+v) − 2uv]²)}.

Expanding the two squares, their sum is

20u²v² + 4uvw(u+v) + 2w²(u+v)².

Now define

S4 = Σ_k b_jk⁴, T = Σ_{k,l} b_jk² b_jl b_kl,

with terms containing a spin coupled to itself set to zero. For fixed p, summing over ordered pairs q ≠ r gives

Σ u²v² = S2² − S4,
Σ uvw(u+v) = 2T,
Σ w²(u+v)² = 2(S2² − S4) + 2T.

The first line subtracts the case q = r from a product of two free sums. The last uses the equivalence of sites: Σ w²u² is a sum over q of b_pq²(S2 − b_pq²), and Σ w²uv becomes T after the spins are relabelled. The ordered sum of the whole expression is 24(S2² − S4) + 12T. Each pair has been counted twice, so half of it enters:

M4 = (81/16)S2² + (9/16)[12(S2² − S4) + 6T]
= (189/16)S2² − (27/4)S4 + (27/8)T.

Dividing by M2² = (81/16)S2²,

M4/M2² = 7/3 − (4/3)S4/S2² + (2/3)T/S2².

Two limits help to read this. For an isolated pair S4 = S2² and T = 0, so the ratio is 1, as two sharp lines at ±3b_jk/2 require. If many weak couplings make both S4/S2² and T/S2² negligible, the ratio is 7/3. A Gaussian line has 3, so even then the line is not Gaussian. Both moment formulas were also tested against full diagonalization of three small systems with equivalent sites, and they agreed.

**Numbers for the lattice**

With the field along a cube edge, the sums are

S2 = 3.3393, S4 = 2.2551, T = 1.0168.

They converge absolutely, since b_jk² falls as r⁻⁶, and so does the product b_jl b_kl in T when spin l is far from j and k. The sample shape therefore does not matter. The six nearest neighbours give 3 of S2 and 2.25 of S4. The fourth powers are thus almost entirely local, while a tenth of S2 comes from farther away. The moments are

M2 = (9/4)(3.3393) = 7.513,
M4 = 131.72 − 15.22 + 3.43 = 119.93,
M4/M2² = 2.1245.

Doubling the half-width of the summed region from 12 to 24 spacings changes M2 by less than one part in ten thousand and M4 by about two. The values above are those at half-width 24. The tail still missing, which falls as the inverse cube of the width, raises T to 1.0169 and M2 from 7.5134 to 7.5135. It leaves M4/M2², a, b and the zeros unchanged to the digits shown.

**Matching the trial function**

The factor exp(−a²t²/2) is the transform of a Gaussian line of variance a². The factor sin(bt)/(bt) is the transform of a flat line between −b and b. A product in time is a convolution in frequency, so F describes the sum ω = g + s of two independent frequencies, g Gaussian and s uniform. Their averages are

⟨g²⟩ = a², ⟨g⁴⟩ = 3a⁴, ⟨s²⟩ = b²/3, ⟨s⁴⟩ = b⁴/5.

Odd averages vanish, and the binomial expansion of (g + s)⁴ leaves the cross term 6⟨g²⟩⟨s²⟩ = 2a²b². Thus

M2 = a² + b²/3,
M4 = 3a⁴ + 2a²b² + b⁴/5.

Insert a² = M2 − b²/3 into the second equation:

M4 = 3M2² − 2M2b² + b⁴/3 + 2M2b² − 2b⁴/3 + b⁴/5
= 3M2² − (2/15)b⁴.

The terms linear in b² cancel, and

b⁴ = (15/2)(3M2² − M4), a² = M2 − b²/3.

For real b we need M4 ≤ 3M2². For real a we need b² ≤ 3M2, that is, (15/2)(3M2² − M4) ≤ 9M2². Together,

9/5 ≤ M4/M2² ≤ 3.

At the lower end the line is a pure box and a = 0. At the upper end it is Gaussian, b = 0, and the zeros have moved to infinite time. The value 2.1245 lies inside this range, nearer the box.

An open cube of eight spins shows that the condition can fail. Each spin there has only one neighbour along the field, not two, and the system is closer to a set of pairs. Its ratio is 1.706 and the equations give a² = −0.134. The "envelope" would then grow with time, so the function cannot describe a decay.

For CaF2 the arithmetic is

b⁴ = 7.5(169.35 − 119.93) = 370.7, b = 4.388,
a² = 7.5134 − 6.4177 = 1.0957, a = 1.047.

**The zeros**

The Gaussian factor never vanishes. The quotient sin(bt)/(bt) equals 1 at t = 0 and vanishes when bt is a nonzero multiple of π. Hence, for positive times,

t_n = nπ/b, n = 1, 2, 3, …

The first three are 0.716, 1.432 and 2.148.

Two rounded material inputs turn these into seconds: the spacing d = 2.73 Å and the fluorine nuclear g factor 5.26. With the nuclear magneton μ_N,

γ = 5.26 μ_N/ħ = 2.519 × 10⁸ rad/(s T),
ω_d = 3.29 × 10⁴ rad/s, 1/ω_d = 30.40 μs.

The predicted zeros for the field along a cube edge are

t_1 = 21.8 μs, t_2 = 43.5 μs, t_3 = 65.3 μs.

Since time scales as d³, a change of 0.005 Å in d shifts them by about 0.5 percent of their values. That is 0.1 μs at the first zero and nearly 0.4 μs at the third. The third digit of the later zeros thus depends on the rounding of the inputs: g = 5.2577 and d = 2.7315 Å give 21.8, 43.6 and 65.5 μs.

Between the first two zeros the signal is negative. Setting the derivative of ln|F| to zero gives the condition for an extremum,

b cot(bt) = 1/t + a²t.

Its solution there is t = 0.9725, where F = −0.126. The first beat thus reaches about an eighth of the initial signal, with opposite sign. The term a²t moves the minimum to an earlier time than for the box alone, because the envelope is falling.

**Comparison of the estimate and the solution**

The scaling estimate gave 0.70, or 21.2 μs; the matched function gives 0.716, or 21.8 μs. The agreement within 3 percent is partly a cancellation. If the full M2 is used but the line is still taken as a box, then b = √(3 × 7.513) = 4.75 and the first zero falls at 0.66. Distant neighbours therefore move the estimate from 0.70 to 0.66. The fourth moment then assigns part of the width to the Gaussian, which lowers b to 4.39 and brings the zero back to 0.716. The estimate gets the scale right for a clear reason, but its last few percent have no such support.

The solution also tells how the zeros depend on M4. At fixed M2, b varies as (3M2² − M4)^(1/4), and t_n varies as 1/b. Thus

d ln t_n/d ln M4 = M4/[4(3M2² − M4)] = 119.93/(4 × 49.43) = 0.607.

An error of 1 percent in M4 would shift every zero by 0.6 percent. The response becomes large near the Gaussian limit, where the denominator vanishes.

**How far the prediction reaches**

The word "exact" applies to the moments of the model and to the algebra of the match. It does not apply to the zeros of the true signal. Two moments do not fix a function, and the equal spacing of the zeros was put in with the form of F.

By construction F and G agree through t⁴. In general their difference begins with the sixth moments,

F(t) − G(t) = −(M6,F − M6,G)t⁶/720 + …

This is a statement about short times. At the first zero √M2 t = 2.74 × 0.716 = 1.96, which is not small. The leading error term therefore gives no guarantee there, and still less at later zeros.

A system small enough to solve shows what can happen. Take nine spins in a 3 × 3 plane that contains the field, with periodic boundaries and each pair coupled at its shortest separation. Its ratio M4/M2² is 2.095, close to that of the crystal. Matching its own moments gives a = 0.866 and b = 3.852. At short times, halving t reduces the error by a factor 63.7, close to the 2⁶ = 64 expected from a t⁶ term.

The zeros fare differently. The first lies at 0.864 in the exact signal and at 0.816 in the matched function, which is 5.6 percent too early. The second lies at 1.130 in the exact signal, but the match puts it at 1.631, which is 44 percent too late. No further zero was found up to t = 2.12. The exact signal is thus negative for a much shorter time than the trial function says, although both have the same M2 and M4.

These percentages are not error bars for CaF2. Nine spins have a discrete spectrum, and in a periodic plane three sites wide every row of three closes into a triangle of nearest neighbours, which the crystal lacks. After its second zero the nine-spin signal climbs back to about 0.34 at t = 1.8, a recurrence of a small system rather than a decay. The large miss also depends on the cell: in a periodic 4 × 4 plane, which is larger and has no such triangles, the first two zeros lie near 0.78 and 1.59 against matched values 0.78 and 1.56, and the third near 2.08 against 2.34. How much of the early second zero is due to the small size and how much to the triangles is not separated here. What the example does establish is that matching two moments, even at a similar ratio, does not by itself secure the later zeros.

For the crystal, the first zero near 22 μs is therefore the best supported of the three predictions. It has the scale set by M2 and a moderate correction from M4. The values near 44 and 65 μs also rest on the assumed regular beat of sin(bt), which M2 and M4 alone cannot confirm. Higher moments, a measured decay or a calculation of the many-spin dynamics is needed to test that assumption. The numerical output below gives the values in more detail.

Computed values

```
CaF2, field along a cube edge; w_d is the dipolar unit
input F-F spacing d = 2.73 angstrom
input fluorine nuclear g factor = 5.26
gamma = 2.5192e+08 rad/(s T)
w_d = 3.2895e+04 rad/s
time unit 1/w_d = 30.400 microseconds
S2 = 3.3393 w_d^2
S4 = 2.2551 w_d^4
T = 1.0168 w_d^4
T by explicit sum to 6 spacings = 1.0095 w_d^4
M2 = 7.5134 w_d^2
M4 = 119.928 w_d^4
M4/M2^2 = 2.1245 (no unit)
relative M2 change, half-width 12 to 24 = 8.1e-05
relative M4 change, half-width 12 to 24 = 2.1e-04
a^2 = 1.0957 w_d^2
a = 1.0467 w_d
b = 4.3878 w_d
zero 1: t = 0.7160 /w_d = 21.77 microseconds
zero 2: t = 1.4320 /w_d = 43.53 microseconds
zero 3: t = 2.1479 /w_d = 65.30 microseconds
first minimum at t = 0.9725 /w_d
F at first minimum = -0.1260 (no unit)
d ln t_n / d ln M4 at fixed M2 = 0.6066 (no unit)
Periodic 3x3 plane containing the field, nine spins
plane M2 = 5.6953 w_d^2
plane M4/M2^2 = 2.0949 (no unit)
plane a = 0.8655 w_d, b = 3.8521 w_d
error ratio on halving a short time = 63.73 (no unit)
exact zeros found up to t = 2.1204 /w_d: 2
plane zero 1: exact 0.8639, matched 0.8156 /w_d, matched-exact -5.6 percent
plane zero 2: exact 1.1296, matched 1.6311 /w_d, matched-exact 44.4 percent
Open cube of eight spins: match with real a fails
cube M4/M2^2 = 1.7058 (no unit)
cube a^2 = -0.1340 w_d^2
```
